\section*{The kT/q shift in the depletion-layer surface field}

\section{A field that is two per cent too large}

A p-type semiconductor with $10^{17}$ acceptors per cm$^3$ at 300 K has its surface held 0.600 V above its interior. If every mobile carrier is removed from a surface layer with a sharp inner edge, the surface field comes out as 0.13623 MV/cm. Solving Poisson's equation numerically with the carriers left in place gives 0.13326 MV/cm. The sharp-edge value is 2.2\% too large relative to the second number, and its square is 4.5\% too large.

The squares are in the ratio
\[
\left(\frac{0.13326}{0.13623}\right)^2=0.957,\qquad 0.957\times0.600\ \mathrm V=0.574\ \mathrm V .
\]
The field behaves as if 26 mV of the surface potential were missing. At 300 K, $kT/q=25.852$ mV. The questions are which carriers remove this voltage, and when the removal is complete.

\section{First case: acceptors alone}

The semiconductor fills $x>0$. The potential $\psi(x)$ is measured from the neutral interior, $\psi_s=\psi(0)>0$, the field is $E=-\psi'$, and $q>0$ is the elementary charge. Gaussian units are used, so Gauss's law reads $\varepsilon E'=4\pi\rho$, and with $E'=-\psi''$
\begin{equation}
\psi''=-\frac{4\pi}{\varepsilon}\rho .
\label{poisson}
\end{equation}
Doping is uniform, and for now every acceptor carries charge $-q$.

With no mobile carriers between the surface and a sharp edge, $\rho=-qN_A$ there and $\psi''=4\pi qN_A/\varepsilon$. Multiplying by $2\psi'$ turns the left side into a derivative, because $2\psi'\psi''=[(\psi')^2]'$:
\[
\frac{d}{dx}(\psi')^2=K\frac{d\psi}{dx},\qquad K=\frac{8\pi qN_A}{\varepsilon}.
\]
Both $\psi$ and $\psi'$ vanish at the edge, so integration from there to the surface gives
\begin{equation}
E_s^2=K\psi_s .
\label{sharp}
\end{equation}

As a limit, let $\psi_s\to0$. Equation (\ref{sharp}) gives $E_s\propto\sqrt{\psi_s}$, whereas a small disturbance of a neutral conductor should produce a field proportional to the disturbance. The sharp edge therefore fails at weak band bending, and the holes have to be restored.

\section{Second case: acceptors and holes}

In equilibrium the hole current vanishes. Drift and diffusion cancel, with mobility and diffusion constant related by Einstein's relation:
\begin{equation}
qpE-kT\,p'=0 .
\label{balance}
\end{equation}
Thus $p'/p=qE/kT=-q\psi'/kT$, and since $p=p_0$ where $\psi=0$,
\[
p=p_0e^{-\psi/V_T},\qquad V_T\equiv\frac{kT}{q}.
\]
This is Boltzmann statistics, valid for a nondegenerate hole gas. With electrons still omitted, neutrality of the interior requires $p_0=N_A$. The charge density is $\rho=q(p-N_A)$, and (\ref{poisson}) becomes
\[
\psi''=\frac{4\pi qN_A}{\varepsilon}\left(1-e^{-\psi/V_T}\right).
\]
Multiply by $2\psi'$ again and integrate from the interior, where $\psi=\psi'=0$:
\begin{align}
E_s^2&=K\int_0^{\psi_s}\left(1-e^{-\psi/V_T}\right)d\psi\nonumber\\
&=K\left[\psi_s-V_T\left(1-e^{-\psi_s/V_T}\right)\right].
\label{holes}
\end{align}
The first term is the acceptor result (\ref{sharp}). The second is the hole contribution, $\int_0^{\psi_s}(p/N_A)\,d\psi$. When $\psi_s$ is several $V_T$ its exponential is negligible, and
\begin{equation}
E_s^2\simeq\frac{8\pi qN_A}{\varepsilon}\left(\psi_s-\frac{kT}{q}\right).
\label{main}
\end{equation}

The hole integral also shows where the missing voltage originates. Potentials between 0 and $3V_T$ contribute $V_T(1-e^{-3})$, which is 95\% of $V_T$. These are the potentials at the inner boundary of the depleted layer, where the hole density climbs back to its bulk value. Nearer the surface there are too few holes to matter. The correction is therefore independent of $\psi_s$ once the tail fits inside the layer.

\subsection*{The weak-bending limit}

For $\psi_s\ll V_T$, expand the exponential in (\ref{holes}) to second order:
\[
1-e^{-\psi_s/V_T}\simeq\frac{\psi_s}{V_T}-\frac{\psi_s^2}{2V_T^2}.
\]
The linear terms in the bracket cancel, leaving
\[
E_s^2\simeq\frac{K\psi_s^2}{2V_T}=\frac{\psi_s^2}{L_D^2},\qquad
L_D^2=\frac{\varepsilon kT}{4\pi q^2N_A}.
\]
The field is now linear in $\psi_s$, as required, and $L_D$ is the Debye length. Equation (\ref{main}) does not share this limit: below $\psi_s=kT/q$ it would make $E_s^2$ negative. It describes a developed depletion layer.

\subsection*{The shift as a pressure}

Multiplying (\ref{holes}) by $\varepsilon/8\pi$, and writing $p_s$ for the surface hole density, gives
\begin{equation}
\frac{\varepsilon E_s^2}{8\pi}=qN_A\psi_s-kT(p_0-p_s).
\label{force}
\end{equation}
This is a balance of forces per unit area. The electric force on all the charge is
\[
\int_0^\infty\rho E\,dx=\frac{\varepsilon}{4\pi}\int_0^\infty E'E\,dx=-\frac{\varepsilon E_s^2}{8\pi}.
\]
The acceptors contribute $-qN_A\int_0^\infty E\,dx=-qN_A\psi_s$. By (\ref{balance}), the holes contribute $\int_0^\infty qpE\,dx=\int_0^\infty kTp'\,dx=kT(p_0-p_s)$. Adding the two and changing the overall sign reproduces (\ref{force}). The voltage shift is the bulk hole pressure $p_0kT$ divided by $qN_A$.

This reading can be put at risk. Let the holes alone respond at twice the temperature, $p=p_0e^{-\psi/2V_T}$, with $\psi_s=0.600$ V and all else unchanged. The hole pressure doubles, so the shift should become $2V_T$. A numerical solution of the second-order equation, which makes no use of its first integral, gives $1.9999\,V_T$.

\section{Third case: electrons as well}

A positive surface potential attracts electrons, $n=n_0e^{\psi/V_T}$. Neutrality of the interior now reads $p_0-n_0=N_A$. With $u=\psi/V_T$ and $\delta=n_0/p_0$,
\begin{align*}
\rho&=q\left[p_0e^{-u}-n_0e^{u}-(p_0-n_0)\right]\\
&=-qp_0\left[1-e^{-u}+\delta(e^u-1)\right].
\end{align*}
Since $p_0n_0=n_i^2$, the ratio is $\delta=(n_i/p_0)^2\simeq(n_i/N_A)^2$. For $n_i=10^{10}$ cm$^{-3}$ this is $10^{-14}$, and replacing $p_0$ by $N_A$ costs a relative error of the same size. The same integration gives
\begin{equation}
\begin{aligned}
E_s^2=K\Big\{&\psi_s-V_T\left(1-e^{-u_s}\right)\\
&+\delta V_T\left(e^{u_s}-1-u_s\right)\Big\},\qquad u_s=\frac{\psi_s}{V_T}.
\end{aligned}
\label{full}
\end{equation}
Writing the braces as $\psi_s-sV_T$ defines a shift $s$ in units of $kT/q$:
\begin{equation}
s=1-e^{-u_s}-\delta\left(e^{u_s}-1-u_s\right).
\label{shift}
\end{equation}
Equation (\ref{main}) is the statement $s=1$. Two exponentials limit it, one at each end.

Define $\phi_F=V_T\ln(N_A/n_i)$, so that $\delta=e^{-2\phi_F/V_T}$. At $\psi_s=3V_T$ the hole exponential is $e^{-3}=0.050$. At $\psi_s=2\phi_F-3V_T$ the electron term has that same size. Between these potentials the shift is within about 5\% of $kT/q$:
\[
3\frac{kT}{q}<\psi_s<2\phi_F-3\frac{kT}{q}.
\]
Here $\phi_F=0.4167$ V, and the window runs from 0.078 to 0.756 V. The numerical solution gives $s=0.9502$ at both ends. An equal error in the shift matters less to the field at the upper end, where $\psi_s$ itself is larger.

\subsection*{The limit $\psi_s=2\phi_F$}

At this potential $\delta e^{u_s}=1$: the surface electron density equals the bulk hole density. The electron term in (\ref{shift}) then cancels the hole term, apart from negligible remainders, and $s\simeq0$. The solver gives $s=0.0000$. With the electrons removed and $\psi_s$ kept the same, it gives $s=1.0000$. The hole tail has not gone away; the electrons' opposite contribution offsets it. The fields in MV/cm are:

\begin{center}
\begin{tabular}{cccc}
$\psi_s$ (V) & solved & from (\ref{main}) & from (\ref{sharp})\\
0.050 & 0.02937 & 0.02733 & 0.03933\\
0.100 & 0.04806 & 0.04789 & 0.05562\\
0.200 & 0.07340 & 0.07339 & 0.07865\\
0.400 & 0.10758 & 0.10758 & 0.11123\\
0.600 & 0.13326 & 0.13326 & 0.13623\\
0.833 & 0.16055 & 0.15804 & 0.16055
\end{tabular}
\end{center}

In the last row, at $2\phi_F$, the sharp-edge formula gives the field of this classical model through the cancellation. Above $2\phi_F$ the electron term grows exponentially and $s$ turns negative: the sharp-edge field is 1\% low about 13 mV above $2\phi_F$ and 8\% low at $2\phi_F+2V_T$, and (\ref{main}) is worse still. The replacement of $\psi_s$ by $\psi_s-kT/q$ thus belongs to depletion and to weak inversion short of its upper end; within $V_T\ln2\approx18$ mV of $2\phi_F$, where $s<1/2$, the sharp-edge formula is the closer of the two. For n-type material the same result follows with the sign of $\psi$ reversed and the two carriers exchanged.

\section{Where the layer ends}

Inside the window and away from the inner edge, both exponentials can be dropped at each point, so $(\psi')^2=K(\psi-V_T)$. The potential falls with $x$, which selects the negative root:
\[
\frac{d\psi}{\sqrt{\psi-V_T}}=-\sqrt K\,dx .
\]
Integrating from the surface,
\[
2\sqrt{\psi_s-V_T}-2\sqrt{\psi-V_T}=\sqrt K\,x .
\]
Set $W=2\sqrt{(\psi_s-V_T)/K}$, divide by $\sqrt K$ and square:
\begin{equation}
\begin{aligned}
\psi&=V_T+\frac{2\pi qN_A}{\varepsilon}(W-x)^2,\\
W^2&=\frac{\varepsilon(\psi_s-kT/q)}{2\pi qN_A}.
\end{aligned}
\label{parabola}
\end{equation}
The parabola has its vertex at $kT/q$, although the true potential goes on to zero. At $x=W/2$ it predicts
\[
25.85+\tfrac14(600-25.85)=169.39\ \mathrm{mV},
\]
and the numerical solution gives 169.39 mV. At $x=W$ the parabola gives 25.85 mV but the solution gives 15.50 mV, because the dropped hole term is no longer small. The hole density there is already 55\% of its bulk value, so $W$ is not a boundary beyond which holes suddenly appear.

Its meaning comes from the charge. Equation (\ref{main}) and the definition of $W$ give $E_s=KW/2=4\pi qN_AW/\varepsilon$. Gauss's law then gives the charge per unit area,
\[
Q=-\frac{\varepsilon E_s}{4\pi}=-qN_AW .
\]
$W$ is the thickness of a fully depleted slab holding the same charge as the real, smooth layer.

The capacitance follows by differentiating (\ref{main}), $2E_s\,dE_s/d\psi_s=K$:
\[
C=\frac{d|Q|}{d\psi_s}=\frac{\varepsilon}{4\pi}\frac{K}{2E_s}=\frac{\varepsilon}{4\pi W}.
\]
Substituting $W$ gives
\[
\frac1{C^2}=\frac{8\pi}{q\varepsilon N_A}\left(\psi_s-\frac{kT}{q}\right).
\]
A straight line through $1/C^2$ against $\psi_s$, drawn from data well inside the window, meets the axis at $kT/q$ and not at zero. At the ends of the window the carrier terms dropped from (\ref{main}) change $1/C^2$ by $+14$\% at the lower end and $-9$\% at the upper end, so data from there would spoil the line: a fit over 0.2 to 0.6 V meets the axis at 25.7 mV, but one through 41 equally spaced points over the whole window meets it near 17 mV and overstates the doping by 3\%. These figures are for the quasi-static capacitance, with the electrons following the signal. If the electrons cannot follow, as at high frequency, the $-9$\% at the upper end disappears and the whole-window intercept is about 24 mV. The slope of the ideal line, and hence the doping inferred from data well inside the window, is unaffected by the shift. As a test of $C$, the solved field was differenced between $u_s=23.209\pm0.1$; the result agrees with the formula to within 0.1\%.

\section{The numbers of the example}

The Debye length is 12.93 nm for $\varepsilon=11.7$, and $u_s=600/25.852=23.209$. Since $KV_T=2V_T^2/L_D^2$, equation (\ref{main}) can be written without constants tied to a unit system:
\begin{align*}
E_s&=\frac{V_T}{L_D}\sqrt{2(u_s-1)}
=\frac{25.852\ \mathrm{mV}}{12.93\ \mathrm{nm}}\times6.665\\
&=13.33\ \mathrm{mV/nm}=0.1333\ \mathrm{MV/cm},\\
W&=L_D\sqrt{2(u_s-1)}=12.93\times6.665=86.2\ \mathrm{nm}.
\end{align*}
The charge is $|Q|=0.138\ \mu$C/cm$^2$. Because $|Q|\propto\sqrt{\psi_s-V_T}$, the capacitance is
\[
C=\frac{|Q|}{2(\psi_s-V_T)}=\frac{0.1381}{2\times0.5741}=0.120\ \mu\mathrm{F/cm^2}.
\]
The solved shift is $s=0.99988$. By (\ref{shift}) the deficit of $1.2\times10^{-4}$ is the electron term.

Now place 5 nm of SiO$_2$, with $\varepsilon_{ox}=3.9$, on the surface, with no charge at the interface. Continuity of $\varepsilon E$ gives an oxide field of $(11.7/3.9)\times0.1333=0.400$ MV/cm and an oxide voltage of 0.200 V. Using (\ref{sharp}) at the same $\psi_s$ would overstate that voltage by 4.5 mV.

\section{Fourth case: other hole statistics}

\subsection*{A degenerate hole gas}

For a general hole gas at fixed temperature, the pressure $P$ and the chemical potential $\mu$ measured from the local band edge obey $dP=p\,d\mu$. In equilibrium $\mu+q\psi$ is constant, so $d\mu=-q\,d\psi$ and
\[
\int_0^{\psi_s}qp\,d\psi=P_0-P_s .
\]
With negligible surface pressure $P_s$, the shift $kT/q$ is replaced by $P_0/(qN_A)$. The Boltzmann limit $P_0=N_AkT$ restores (\ref{main}). For a parabolic band with a rough hole mass of $0.8\,m$, Fermi--Dirac statistics give a shift of $1.001\,kT/q$ at $10^{17}$ cm$^{-3}$ and $1.097\,kT/q$ at $10^{19}$ cm$^{-3}$. Degeneracy is immaterial in the example. At the heavier doping, with every acceptor taken as ionized, it amounts to a tenth of the shift for this mass ($N_v=1.8\times10^{19}$ cm$^{-3}$) and to about 6\% for $N_v=3.1\times10^{19}$ cm$^{-3}$. These values, and those of the next subsection, are for holes that interact only through the mean field. At $10^{17}$ cm$^{-3}$ a Debye sphere holds only 0.9 hole, and Coulomb correlation lowers $P_0$: the Debye--H\"uckel estimate for a uniform acceptor background is a fraction $q^2/(6\varepsilon L_DkT)\approx0.06$. This exceeds the degeneracy and ionization corrections at this doping, so in silicon the shift should be read as $kT/q$ to several per cent. At $10^{19}$ cm$^{-3}$ the Coulomb energy at the hole spacing exceeds $kT$, and $1.097$ describes the ideal Fermi gas only.

\subsection*{Partly ionized acceptors}

Let a fraction $f$ of the acceptors be ionized in the interior, so that $p_0=fN_A$. The ratio of neutral to ionized acceptors is proportional to the local hole density, hence
\[
\frac{N_A^-}{N_A}=\frac1{1+ae^{-u}},\qquad f=\frac1{1+a}.
\]
The acceptor integral is
\[
\int_0^{u_s}\frac{du}{1+ae^{-u}}=\ln\frac{e^{u_s}+a}{1+a}\simeq u_s+\ln f .
\]
The holes subtract $f(1-e^{-u_s})\simeq f$. The shift is therefore
\[
\frac{kT}{q}(f-\ln f)\simeq\frac{kT}{q}\left[1+\frac{(1-f)^2}{2}\right],
\]
the last form holding for $f$ near 1. Full ionization gives back $kT/q$, and the first-order changes cancel: fewer bulk holes lower the pressure, while neutral acceptors near the edge remove a similar amount of fixed charge. With a rough acceptor energy of 45 meV and fourfold degeneracy and the same hole mass of $0.8\,m$, $f=0.898$. Ten per cent of the bulk acceptors are neutral, yet the shift is only $1.006\,kT/q$. The fraction depends on the valence-band density of states: $N_v=3.1\times10^{19}$ cm$^{-3}$ gives $f=0.936$ and a shift of $1.002\,kT/q$.

\section{Beside a real silicon channel}

The parameters are round values in the regime of a p-type silicon channel under SiO$_2$. The doping is moderate, and the oxide is thicker than in the thinnest logic gates. Small devices strain the assumption of a smooth acceptor charge, and a gate narrower than $W$ also strains that of a one-dimensional potential. Under a gate 50 nm square, the layer of thickness $W$ holds on average 21.5 acceptors, with a random spread of 21.5\% if they are placed independently. Read as a change of uniform doping at fixed $\psi_s$, this moves $E_s\propto\sqrt{N_A}$ by about 11\%, five times the 2.2\% correction derived here. Under 1 $\mu$m$^2$ the spread is 1.1\%, and the field moves by about 0.5\%. These figures are estimates: at fixed $\psi_s$ an extra acceptor at depth $x$ changes the charge with weight $1-x/W$, so for $N$ acceptors in the layer the relative spread is $1/\sqrt{3N}$, or 12\% and 0.6\% for the two gates. The formula describes an average over a wide gate. It also needs a neutral interior, which takes more than a thickness $W$ because the hole tail extends beyond it. With zero field at the back surface, a film of thickness $W$ gives $s=2.2$ and a field 2.6\% low; $s$ comes within 2\% of 1 at about $W+2L_D$, or 112 nm.

Temperature raises $kT/q$ itself and, through $n_i$, the electron term. At 400 K, with the gap held at a rough 1.12 eV, $n_i$ rises to $3.5\times10^{12}$ cm$^{-3}$. At the same $\psi_s$ the shift is then $0.957\,kT/q$, where $kT/q$ is now 34.5 mV. This understates the effect in silicon, whose gap narrows on heating so that $n_i$ at 400 K is nearer $5.5\times10^{12}$ cm$^{-3}$. The electron term scales as $n_i^2$, so the shift drops to about $0.89\,kT/q$, and the upper end of the window falls to about 0.57 V, below the 0.600 V of the example.

Quantum effects separate the two carriers. The energy $\hbar^2/(2m_hL_D^2)$ associated with variation over a Debye length is about $0.011\,kT$ for $m_h=0.8\,m$ and 0.03 to $0.06\,kT$ for the lighter directional hole masses of 0.28 to $0.14\,m$, so the classical tail is a reasonable description. Electrons in the surface field, treated as constant behind a hard wall, have a lowest level 45 meV above the surface band edge for a mass of $0.92\,m$, and 77 meV for $0.19\,m$. Both exceed $kT$. The electron term is negligible at 0.600 V, but the cancellation at $2\phi_F$ is a property of the classical model and would be altered by this confinement. For a (100) surface, with two valleys of the heavier mass and four of the lighter, the same constant-field picture at $2\phi_F$ gives about a third of the classical electron sheet density, so $s$ is near 0.7 there and the cancellation moves up by roughly 30 mV.

The equilibrium assumption is not strained by the fields. They are about a quarter of a rough breakdown field for silicon at this doping (22 to 27\% for 0.6 to 0.5 MV/cm) and 4\% of one for SiO$_2$ (10 MV/cm). The band bending of 0.600 eV is below the gap, so valence states in the interior do not line up with conduction states at the surface. For a rectangular oxide barrier of roughly 3.1 eV and mass $0.4\,m$, the tunnelling factor is about $e^{-57}$.

\section*{Calculated quantities}
\begin{verbatim}
Inputs: N_A=1.0e+17, n_i=1.0e+10 cm^-3; T=300 K
Permittivities: channel 11.7, oxide 3.9; oxide 5.0 nm
Surface potential 0.600 V; kT/q 25.852 mV
q psi_s/kT 23.209; Debye length 12.93 nm
phi_F 0.4167 V; 2 phi_F 0.8334 V
Validity window 0.078 to 0.756 V
Fields in MV/cm: psi_s(V), solver, with shift, without shift
  0.05000  0.02937  0.02733  0.03933
  0.10000  0.04806  0.04789  0.05562
  0.20000  0.07340  0.07339  0.07865
  0.40000  0.10758  0.10758  0.11123
  0.60000  0.13326  0.13326  0.13623
  0.83337  0.16055  0.15804  0.16055
Shifts below are in units of kT/q
Solver shift at example 0.99988
Shift at lower, upper window ends 0.9502, 0.9502
Shift at 2 phi_F, full equation 0.0000
Shift at 2 phi_F, electrons removed 1.0000
Shift with doubled hole temperature 1.9999
Surface field with shift 0.13326 MV/cm
Surface field without shift 0.13623 MV/cm
Field excess without shift 2.23 %
Squared-field excess 4.50 %
Effective depletion width W 86.17 nm
Potential at W/2: solver 0.16939 V
Potential at W/2: parabola 0.16939 V
Potential at W 15.50 mV
Hole density at W / bulk density 0.549
Depletion charge magnitude 0.1381 uC/cm2
Depletion capacitance 120.23 nF/cm2
Oxide field 0.3998 MV/cm; oxide voltage 0.1999 V
Oxide-voltage excess without shift 4.45 mV
Rough hole mass 0.8 m; N_v 1.796e+19 cm^-3
Degenerate shift at 1e17 cm^-3 1.00098
Degenerate shift at 1e19 cm^-3 1.09745
Rough acceptor energy 45 meV
Bulk ionized fraction 0.8977
Incomplete-ionization shift 1.00562
At 400 K: kT/q 34.47 mV, n_i 3.46e+12 cm^-3
Solver shift at 400 K 0.9565
Electron level, mass 0.92 m: 45.5 meV
Electron level, mass 0.19 m: 76.9 meV
Relative quantum correction to hole tail 1.84e-03
Dopants under 1 um^2: 8617
Their relative random spread 1.08 %
Dopants under 50 nm square: 21.5
Their relative random spread 21.5 %
Rough oxide barrier 3.1 eV, mass 0.4 m
Oxide tunnelling exponent 57.0
Rough breakdown: Si 0.5, SiO2 10.0 MV/cm
Field/breakdown: Si 0.267, SiO2 0.040
Band bending/rough gap 0.536 (gap 1.12 eV)
\end{verbatim}
